# Vacancy diffusion in a growing scale and the error of Wagner's rate: verification in Python

```python
"""Growth of a planar cation-deficient oxide by vacancy diffusion.

Result under test: with vacancy fractions v0 (metal face) and v1 (gas face),
S = (v1-v0)/(1-v1), thickness X, k = X dX/dt and constant diffusivity D,
  sqrt(pi) lam exp(lam^2) erf(lam) = S,   k = 2 lam^2 D,
and the quasi-steady rate kW = D S has kW/k - 1 = S/3 - 2 S^2/45 + ...
For any D(v): kW/k - 1 = S <xi^2>, xi = x/X, averaged over v.
The oxygen lattice is at rest; the metal face is x = 0.
Gaussian e^2 is evaluated as e_SI^2/(4 pi eps0).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

mp.mp.dps = 30


def similarity_rate(S):
    """k/D from the transcendental equation."""
    S = mp.mpf(S)
    lam = mp.findroot(lambda q: mp.sqrt(mp.pi)*q*mp.exp(q*q)*mp.erf(q) - S,
                      mp.sqrt(S/(2*(1 + S/3))))
    return 2*lam**2


def grow_in_time(D, v0, v1, cells=120, X_start=0.01, t_end=1.0):
    """Time-dependent moving-boundary problem; returns k, xi, v at the end."""
    xi = np.linspace(0, 1, cells + 1)
    h = xi[1]

    def rates(t, y):
        v = np.concatenate(([v0], y[:-1], [v1]))
        X = y[-1]
        flux = D((v[1:] + v[:-1])/2)*np.diff(v)/h
        slope = (3*v[-1] - 4*v[-2] + v[-3])/(2*h)
        speed = D(v1)*slope/((1 - v1)*X)
        drift = xi[1:-1]*speed/X*(v[2:] - v[:-2])/(2*h)
        return np.concatenate((np.diff(flux)/h/X**2 + drift, [speed]))

    start = np.concatenate(((v0 + (v1 - v0)*xi)[1:-1], [X_start]))
    run = solve_ivp(rates, (0, t_end), start, method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert run.success
    y = run.y[:, -1]
    return (y[-1]*rates(t_end, y)[-1], xi,
            np.concatenate(([v0], y[:-1], [v1])))


def shoot(D, v0, v1):
    """Returns k, kW, <xi^2>, and flux(metal face)/flux(gas face)."""
    kW = quad(D, v0, v1, epsabs=1e-14, epsrel=1e-11)[0]/(1 - v1)

    def backward(k):
        def rhs(s, y):
            slope = y[1]/D(max(y[0], v0))
            return [slope, -k*s*slope, s*s*slope]
        run = solve_ivp(rhs, (1, 0), [v1, k*(1 - v1), 0.0],
                        method="DOP853", rtol=1e-11, atol=1e-14)
        assert run.success
        return run.y[:, -1]

    k = brentq(lambda q: backward(q)[0] - v0, 0.2*kW, 1.5*kW,
               xtol=1e-15, rtol=1e-12)
    end = backward(k)
    return k, kW, -end[2]/(v1 - v0), end[1]/(k*(1 - v1))


def constant_D(v):
    return 1.0 + 0.0*v


def varying_D(v):
    return np.exp(4*v)


# Time-dependent growth against the similarity solution, large contrast
va, vb = 0.05, 0.35
S_big = (vb - va)/(1 - vb)
k_time, xi, v_time = grow_in_time(constant_D, va, vb)
k_sim = float(similarity_rate(S_big))
lam_big = np.sqrt(k_sim/2)
v_sim = va + (vb - va)*erf(lam_big*xi)/erf(lam_big)
assert abs(k_time/k_sim - 1) < 3e-4       # second-order grid error
assert np.max(np.abs(v_time - v_sim)) < 1e-4

# Identity for a varying diffusivity, from the time-dependent run
k_var, xi, v_var = grow_in_time(varying_D, va, vb)
kW_var = quad(varying_D, va, vb)[0]/(1 - vb)
xi_mid = (xi[1:] + xi[:-1])/2
mean_var = np.sum(xi_mid**2*np.diff(v_var))/(vb - va)
err_var = kW_var/k_var - 1
assert abs(err_var - S_big*mean_var) < 5e-4   # second-order grid error
assert abs(mean_var - 1/3) > 0.02             # profile really is not linear

# Expansion, bounds and flux ratio, from shooting with constant D
table = []
for S in (1.0, 0.3, 0.1, 0.03, 0.01):
    v_low = 0.02
    v_high = (S + v_low)/(1 + S)
    k, kW, mean_sq, flux_ratio = shoot(constant_D, v_low, v_high)
    err = kW/k - 1
    assert abs(k/float(similarity_rate(S)) - 1) < 1e-8
    assert abs(err - S*mean_sq) < 1e-8
    assert S/(3 + S) < err < S/3
    assert abs(err - S/3 + 2*S**2/45) < 0.03*S**3 + 1e-8
    assert abs(flux_ratio - np.exp(k/2)) < 1e-8
    table.append((S, err, err/S))
S_tiny = mp.mpf("1e-4")
second = (S_tiny/similarity_rate(S_tiny) - 1 - S_tiny/3)/S_tiny**2
assert abs(second + mp.mpf(2)/45) < 1e-5

# Three ways to close the balance, small difference on a large background
vb0, diff_b = 0.05, 0.001
vb1 = vb0 + diff_b
Sb = diff_b/(1 - vb1)
k_b, kW_b, _, _ = shoot(constant_D, vb0, vb1)
err_gas = kW_b/k_b - 1
err_metal = diff_b/(1 - (vb0 + vb1)/2)/k_b - 1
err_dilute = diff_b/k_b - 1
assert abs(err_gas - Sb/3) < Sb**2
assert abs(err_metal + Sb/6) < Sb**2
assert abs(err_dilute + vb1 - diff_b/3) < Sb**2

# Ambipolar diffusivity: solve zero-current Nernst-Planck equations
for z, Dv, Dh in ((1, 0.7, 2.0), (2, 0.4, 3.0)):
    v, dv = 0.03, 0.2
    # unknowns: vacancy flux j and potential gradient g in units kT/e
    matrix = np.array([[1, -Dv*z*v], [z, Dh*z*v]])
    j, g = np.linalg.solve(matrix, [-Dv*dv, -Dh*z*dv])
    assert abs(-j/dv - (1 + z)*Dv*Dh/(Dh + z*Dv)) < 1e-12

# Wagner's pressure integral with vacancies from the mass-action law
for z in (1, 2):
    top, log_low = 0.01, -12.0
    K = top*(z*top)**z

    def vacancy(log_p):
        target = np.log(K) + log_p/2
        return np.exp(brentq(lambda u: u + z*(np.log(z) + u) - target,
                             -40, 5))
    integral = quad(lambda q: 0.5*vacancy(q), log_low, 0)[0]
    assert abs(integral/((1 + z)*(top - vacancy(log_low))) - 1) < 1e-8
    power = top*np.exp(log_low/(2*(1 + z)))
    assert abs(vacancy(log_low)/power - 1) < 1e-8

# Example: rough typical inputs
T = 1273.0                  # K
p_gas, p_metal = 760.0, 1e-9    # Torr
v1, z = 0.01, 1
D_vac = 2e-7                # cm2/s
hours = 10.0
mobility = 0.3              # cm2/Vs, holes
site_density = 5e22         # cation sites per cm3
eps_r = 13.0
hop = 3e-8                  # cm, hop length and closest defect approach
E_move = 1.3                # eV, activation energy of D_vac
kT = const.k*T/const.e      # eV, also volts for kT/e

v0 = v1*(p_metal/p_gas)**(1/(2*(1 + z)))
delta = v1 - v0
S = delta/(1 - v1)
D_chem = (1 + z)*D_vac
kappa = float(similarity_rate(S))
lam = np.sqrt(kappa/2)
k_exact, k_wagner, k_dilute = D_chem*kappa, D_chem*S, D_chem*delta
eps_err = k_wagner/k_exact - 1
seconds = hours*3600
X = np.sqrt(2*k_exact*seconds)
X_wagner = np.sqrt(2*k_wagner*seconds)
k_check, _, mean_ex, flux_ex = shoot(constant_D, v0, v1)
assert abs(k_check/kappa - 1) < 1e-8

# Neglected effects
z_alt = 2
v0_alt = v1*(p_metal/p_gas)**(1/(2*(1 + z_alt)))
charge_change = (1 + z_alt)*(v1 - v0_alt)/((1 + z)*delta) - 1
D_hole = mobility*kT
hole_change = D_hole/(D_hole + z*D_vac) - 1

bjerrum = 100*const.e**2/(4*np.pi*const.epsilon_0*eps_r*const.k*T)  # cm


def screening(v):
    """Inverse Debye length for equal numbers of vacancies and holes."""
    return np.sqrt(8*np.pi*bjerrum*site_density*v)


def log_activity(v):
    q = screening(v)
    return -bjerrum*q/(2*(1 + q*hop))


def interaction_factor(v):
    q = screening(v)
    return 1 - bjerrum*q/(4*(1 + q*hop)**2)


# potential of the screening cloud at the central charge, by quadrature
q1 = screening(v1)*hop      # lengths in units of the closest approach
amplitude = 1/((1 + q1)*np.exp(-q1))   # Gauss law at the contact radius
cloud_charge = quad(lambda r: -q1**2*amplitude*np.exp(-q1*r)*r,
                    1, np.inf)[0]
cloud_potential = quad(lambda r: -q1**2*amplitude*np.exp(-q1*r),
                       1, np.inf)[0]
assert abs(cloud_charge + 1) < 1e-7
assert abs(bjerrum/hop*cloud_potential/2 - log_activity(v1)) < 1e-7
step = 1e-4
numeric = (log_activity(v1*np.exp(step))
           - log_activity(v1*np.exp(-step)))/(2*step)
assert abs(1 + numeric - interaction_factor(v1)) < 1e-7

k_int, kW_int, mean_int, _ = shoot(interaction_factor, v0, v1)
err_int = kW_int/k_int - 1
assert abs(err_int - S*mean_int) < 1e-7
interaction_change = kW_int/S - 1


def exclusion_factor(v):
    return (1 + z*(1 - v))/(1 + z)


dv = 1e-6
entropy = (np.log((v1 + dv)/(1 - v1 - dv))
           - np.log((v1 - dv)/(1 - v1 + dv)))/(2*dv)
hole_part = z*(np.log(v1 + dv) - np.log(v1 - dv))/(2*dv)
assert abs(v1*(1 - v1)*(entropy + hole_part)/(1 + z)
           - exclusion_factor(v1)) < 1e-6
exclusion_change = quad(exclusion_factor, v0, v1)[0]/delta - 1

log_slope = kappa*(1 - v1)*flux_ex/v0       # X d(ln v)/dx at the metal face
field = kT*log_slope/X                      # V/cm
hop_ratio = log_slope*hop/(2*X)             # e E a/(2 kT)
X_hop = log_slope*hop/2                     # where the ratio would be 1 in a neutral scale
T_equiv = 1/(1/T - kT/T*np.log(1 + eps_err)/E_move) - T

print("TESTS, dimensionless (D = 1)")
print(f"v0, v1, S of time-dependent test: {va}, {vb}, {S_big:.4f}")
print(f"k/D time-dependent, similarity: {k_time:.5f}, {k_sim:.5f}")
print(f"D=exp(4v): kW/k-1, S<xi^2>: {err_var:.5f}, {S_big*mean_var:.5f}")
print(f"D=exp(4v): <xi^2> = {mean_var:.4f}")
print("S, kW/k-1, (kW/k-1)/S by shooting:")
for row in table:
    print(f"  {row[0]:.2f}  {row[1]:.6f}  {row[2]:.5f}")
print(f"second-order coefficient: {float(second):.5f}")
print(f"background test v0, difference: {vb0}, {diff_b}")
print(f"  error, gas-face balance: {err_gas:.3e}")
print(f"  error, metal-face balance: {err_metal:.3e}")
print(f"  error, dilute formula: {err_dilute:.3e}")
print("EXAMPLE, rough inputs")
print(f"temperature: {T:.0f} K; kT = {kT:.4f} eV")
print(f"O2 pressure, gas and metal face: {p_gas:.0f}, {p_metal:.0e} Torr")
print(f"vacancy charge number z: {z}; v1 = {v1}; v0 = {v0:.3e}")
print(f"D_V, D: {D_vac:.1e}, {D_chem:.1e} cm2/s")
print(f"difference = {delta:.6f}; S = {S:.6f}")
print(f"lambda = {lam:.6f}; k/D = {kappa:.7f}")
print(f"k exact: {k_exact:.5e} cm2/s = {k_exact*1e8*3600:.3f} um2/h")
print(f"k Wagner: {k_wagner:.5e} cm2/s = {k_wagner*1e8*3600:.3f} um2/h")
print(f"k dilute: {k_dilute:.5e} cm2/s")
print(f"relative error, Wagner: {100*eps_err:.4f} %")
print(f"S/3, S/3-2S^2/45: {100*S/3:.4f}, {100*(S/3-2*S*S/45):.4f} %")
print(f"relative error, dilute: {100*(k_dilute/k_exact-1):.4f} %")
print(f"growth time: {hours:.0f} h")
print(f"thickness exact, Wagner: {X*1e4:.3f}, {X_wagner*1e4:.3f} um")
print(f"thickness difference: {(X_wagner-X)*1e4:.3f} um")
print(f"flux excess at metal face: {100*(flux_ex-1):.4f} %")
print("NEGLECTED EFFECTS, rough inputs")
print(f"z = {z_alt} instead of {z}, change of k: {100*charge_change:.1f} %")
print(f"dielectric constant {eps_r:.0f}; sites {site_density:.0e} cm-3")
print(f"hop length and closest approach: {hop*1e7:.1f} nm")
print(f"e^2/(eps kT): {bjerrum*1e7:.3f} nm")
print(f"Debye length, gas face: {1e7/screening(v1):.3f} nm")
print(f"Debye length, metal face: {1e7/screening(v0):.2f} nm")
print(f"defect interaction, change of k_W: {100*interaction_change:.1f} %")
print(f"  quasi-steady error then: {100*err_int:.4f} %")
print(f"  <xi^2> then: {mean_int:.4f}; constant D: {mean_ex:.4f}")
print(f"vacancy-only site exclusion, change of k_W: {100*exclusion_change:.3f} %")
print(f"hole mobility: {mobility} cm2/Vs; D_h = {D_hole:.4f} cm2/s")
print(f"finite hole mobility, change of D: {100*hole_change:.2e} %")
print(f"field at metal face, neutral scale: {field*1e-6:.2e} MV/cm")
print(f"e E a/(2kT) there: {hop_ratio:.2e}")
print(f"thickness where it would be 1 if still neutral: {X_hop*1e7:.0f} nm")
print(f"activation energy of D_V: {E_move} eV")
print(f"temperature error equal to Wagner error: {T_equiv:.3f} K")
print("PASS")
```

Running it gives:

```
TESTS, dimensionless (D = 1)
v0, v1, S of time-dependent test: 0.05, 0.35, 0.4615
k/D time-dependent, similarity: 0.40283, 0.40283
D=exp(4v): kW/k-1, S<xi^2>: 0.10669, 0.10665
D=exp(4v): <xi^2> = 0.2311
S, kW/k-1, (kW/k-1)/S by shooting:
  1.00  0.300466  0.30047
  0.30  0.096400  0.32133
  0.10  0.032905  0.32905
  0.03  0.009960  0.33202
  0.01  0.003329  0.33289
second-order coefficient: -0.04444
background test v0, difference: 0.05, 0.001
  error, gas-face balance: 3.512e-04
  error, metal-face balance: -1.756e-04
  error, dilute formula: -5.067e-02
EXAMPLE, rough inputs
temperature: 1273 K; kT = 0.1097 eV
O2 pressure, gas and metal face: 760, 1e-09 Torr
vacancy charge number z: 1; v1 = 0.01; v0 = 1.071e-05
D_V, D: 2.0e-07, 4.0e-07 cm2/s
difference = 0.009989; S = 0.010090
lambda = 0.070910; k/D = 0.0100564
k exact: 4.02257e-09 cm2/s = 1448.124 um2/h
k Wagner: 4.03608e-09 cm2/s = 1452.988 um2/h
k dilute: 3.99572e-09 cm2/s
relative error, Wagner: 0.3359 %
S/3, S/3-2S^2/45: 0.3363, 0.3359 %
relative error, dilute: -0.6675 %
growth time: 10 h
thickness exact, Wagner: 170.184, 170.469 um
thickness difference: 0.286 um
flux excess at metal face: 0.5041 %
NEGLECTED EFFECTS, rough inputs
z = 2 instead of 1, change of k: 48.6 %
dielectric constant 13; sites 5e+22 cm-3
hop length and closest approach: 0.3 nm
e^2/(eps kT): 1.010 nm
Debye length, gas face: 0.281 nm
Debye length, metal face: 8.58 nm
defect interaction, change of k_W: -19.4 %
  quasi-steady error then: 0.3420 %
  <xi^2> then: 0.3390; constant D: 0.3329
vacancy-only site exclusion, change of k_W: -0.250 %
hole mobility: 0.3 cm2/Vs; D_h = 0.0329 cm2/s
finite hole mobility, change of D: -6.08e-04 %
field at metal face, neutral scale: 6.02e-03 MV/cm
e E a/(2kT) there: 8.23e-04
thickness where it would be 1 if still neutral: 140 nm
activation energy of D_V: 1.3 eV
temperature error equal to Wagner error: 0.360 K
PASS
```
